# The 2n+1 Theorem: Third-Order Energies from First-Order Wavefunctions

## A factor of sixteen

Four electrons in a polar bond are placed in a uniform electric field. Their orbitals are approximated by the field-free ones plus the part linear in the field, then orthonormalized. At 3.2 V/nm the energy of this trial state lies \(4.106\times10^{-5}\) eV above the true minimum; at 1.6 V/nm it lies \(2.568\times10^{-6}\) eV above. (Both values are averages over the two field directions. The error cannot be negative in either direction, so the average cannot hide a cubic error.) Halving the field divides the energy error by 16, so the error grows as the fourth power of the field, although the orbitals are already wrong at second order.

An energy error that starts at fourth order leaves the third-order energy correct. These notes prove this for a mean-field ground state, derive the formula for the third-order energy, and apply it to the bond.

## Setting and assumptions

Let \(N\) orthonormal orbitals, each holding \(f\) electrons, be the columns of a matrix \(\Phi\). The projector on the occupied space is \(P=\Phi\Phi^\dagger\), the density is \(n(x)=fP(x,x)\), and the energy is

\[
E[P;\lambda]=f\,\mathrm{Tr}[h(\lambda)P]+G[n],\qquad h=h_0+\lambda h_1+\lambda^2h_2+\lambda^3h_3 .
\]

\(G\) holds the Hartree, exchange and correlation energies. For \(G=0\) this is the linear Schrödinger problem. The minimum is written \(E(\lambda)=E_0+\lambda E_1+\lambda^2E_2+\dots\), without factorials. I work in a finite basis and assume:

1. \(E[P;\lambda]\) is four times continuously differentiable near the ground state.
2. At \(\lambda=0\) the second variation of the energy is positive for every rotation of occupied into empty orbitals.
3. \(E(\lambda)\) is the minimum that develops continuously from the one at \(\lambda=0\).

Orthonormality is a constraint, and it is convenient to remove it. For \(P\) near \(P_0=\Phi_0\Phi_0^\dagger\) the matrix \(\Phi_0^\dagger\Phi\) is invertible, and the columns of

\[
\Phi(\Phi_0^\dagger\Phi)^{-1}=\Phi_0+X,\qquad \Phi_0^\dagger X=0,
\]

span the same space as \(\Phi\). Each nearby occupied space thus has one \(X\), and any \(X\) orthogonal to \(\Phi_0\) is allowed. The real and imaginary parts of its elements are free coordinates \(c\), and the energy becomes an ordinary function \(F(c,\lambda)\).

## Why the order doubles

The minimum obeys \(\partial F/\partial c=0\). Its Hessian is positive definite at \(\lambda=0\), so the implicit function theorem gives a smooth solution \(c(\lambda)=\lambda c_1+\lambda^2c_2+\dots\).

Take a trial point \(c_t=c(\lambda)+\delta\) and expand about the true minimum at the same \(\lambda\). The linear term vanishes there:

\[
F(c_t,\lambda)-E(\lambda)=\tfrac12\,\delta^{T}F''\delta+O(|\delta|^3).
\]

If \(c_t\) is correct through order \(n\), then \(\delta=O(\lambda^{n+1})\) and the energy error is \(O(\lambda^{2n+2})\). The energy is therefore correct through order \(2n+1\). (For \(n>1\), \(F\) must have \(2n+2\) continuous derivatives.) Two cases matter here:

- \(n=0\): unperturbed orbitals give \(E_1\).
- \(n=1\): first-order orbitals give \(E_2\) and \(E_3\).

The expansion must be made about the minimum at the actual \(\lambda\); about the unperturbed minimum the linear term would not vanish. An energy expression that is not stationary with respect to its orbitals also keeps a linear term, and the proof does not apply to it.

## The trial projector

Write \(X=\lambda\Phi_1\), with columns \(\psi^1_i\) orthogonal to all occupied \(\psi^0_j\), and let \(S_{ij}=\langle\psi^1_i|\psi^1_j\rangle\). The cross terms in the overlap of \(\Phi_0+\lambda\Phi_1\) vanish, so the overlap is \(1+\lambda^2S\) and the projector is

\[
P=(\Phi_0+\lambda\Phi_1)(1+\lambda^2S)^{-1}(\Phi_0+\lambda\Phi_1)^\dagger .
\]

With \((1+\lambda^2S)^{-1}=1-\lambda^2S+O(\lambda^4)\), multiplying out gives

\[
\begin{aligned}
P_1&=\Phi_1\Phi_0^\dagger+\Phi_0\Phi_1^\dagger,\\
P_2&=\Phi_1\Phi_1^\dagger-\Phi_0S\Phi_0^\dagger,\\
P_3&=-\Phi_1S\Phi_0^\dagger-\Phi_0S\Phi_1^\dagger .
\end{aligned}
\]

The second term of \(P_2\) is the charge removed from the occupied space to pay for the charge placed in the empty one. The trace of \(P_2\) is zero, as conservation of electrons requires.

## Expanding the energy

Let \(n_k(x)=fP_k(x,x)\), \(v_G=\delta G/\delta n\) and \(K=\delta^2G/\delta n\,\delta n'\), both taken at \(n_0\). Then

\[
G[n_0+\Delta]=G[n_0]+\!\int\! v_G\Delta+\tfrac12\!\iint\!\Delta K\Delta+\tfrac16G'''[\Delta,\Delta,\Delta]+\dots
\]

with \(\Delta=\lambda n_1+\lambda^2n_2+\lambda^3n_3+\dots\). The term \(\int v_Gn_k\) equals \(f\,\mathrm{Tr}(v_GP_k)\) and joins \(f\,\mathrm{Tr}(h_0P_k)\) to form \(f\,\mathrm{Tr}(H_0P_k)\), where \(H_0=h_0+v_G\) is the mean-field Hamiltonian. Its orbitals obey \(H_0\psi^0_i=\varepsilon_i\psi^0_i\), so \(H_0\) does not couple occupied to empty states.

**First order.** \(P_1\) has only occupied–empty elements, hence \(\mathrm{Tr}(H_0P_1)=0\) and \(E_1=f\,\mathrm{Tr}(h_1P_0)\).

**Second order.** Collecting \(\lambda^2\),

\[
J=f\,\mathrm{Tr}(H_0P_2)+f\,\mathrm{Tr}(h_1P_1)+f\,\mathrm{Tr}(h_2P_0)+\tfrac12\!\iint\! n_1Kn_1 .
\]

From \(P_2\) and \(\langle\psi^0_j|H_0|\psi^0_i\rangle=\varepsilon_i\delta_{ij}\),

\[
\mathrm{Tr}(H_0P_2)=\sum_i\langle\psi^1_i|H_0-\varepsilon_i|\psi^1_i\rangle .
\]

The true first-order orbitals minimize \(J\), since \(\lambda^2J\) is the leading part of the energy that depends on them. Vary \(\psi^1_i\) by \(\eta_i\) in the empty space. Because \(n_1=2f\,\mathrm{Re}\sum_i\psi^{1*}_i\psi^0_i\),

\[
\delta J=2f\,\mathrm{Re}\sum_i\langle\eta_i|(H_0-\varepsilon_i)\psi^1_i+(h_1+Kn_1)\psi^0_i\rangle .
\]

Here \(Kn_1\) denotes the potential \(\int K(x,x')n_1(x')dx'\). This must vanish for every \(\eta_i\). With \(Q=1-P_0\) and \(H_1=h_1+Kn_1\), the result is the self-consistent Sternheimer equation

\[
Q\left[(H_0-\varepsilon_i)\psi^1_i+H_1\psi^0_i\right]=0 .
\]

\(H_1\) is the perturbation as screened by the electrons.

To obtain \(E_2\), set \(a=\mathrm{Re}\sum_i\langle\psi^1_i|h_1|\psi^0_i\rangle\) and \(B=\iint n_1Kn_1\). Projecting the Sternheimer equation on \(\psi^1_i\) and summing gives

\[
f\sum_i\langle\psi^1_i|H_0-\varepsilon_i|\psi^1_i\rangle=-fa-\tfrac12B .
\]

Since \(f\,\mathrm{Tr}(h_1P_1)=2fa\), the sum is \((-fa-\tfrac12B)+2fa+\tfrac12B=fa\), and

\[
E_2=f\,\mathrm{Re}\sum_i\langle\psi^1_i|h_1|\psi^0_i\rangle+f\,\mathrm{Tr}(h_2P_0).
\]

The bare \(h_1\) stands here, not the screened \(H_1\).

## The third-order energy

Collect \(\lambda^3\). In the quadratic part of \(G\) the product \(n_1n_2\) occurs twice, which cancels the factor \(\tfrac12\):

\[
\begin{aligned}
E_3={}&f\,\mathrm{Tr}(H_0P_3)+f\,\mathrm{Tr}(h_1P_2)+\!\iint\! n_1Kn_2+\tfrac16G'''[n_1,n_1,n_1]\\
&+f\,\mathrm{Tr}(h_2P_1)+f\,\mathrm{Tr}(h_3P_0).
\end{aligned}
\]

\(P_3\) has only occupied–empty elements, so the first term is zero. The third equals \(f\,\mathrm{Tr}[(Kn_1)P_2]\) and joins the second to give \(f\,\mathrm{Tr}(H_1P_2)\). Inserting \(P_2\),

\[
\begin{aligned}
E_3={}&f\sum_i\langle\psi^1_i|H_1|\psi^1_i\rangle-f\sum_{ij}S_{ij}\langle\psi^0_j|H_1|\psi^0_i\rangle\\
&+\tfrac16G'''[n_1,n_1,n_1]+f\,\mathrm{Tr}(h_2P_1)+f\,\mathrm{Tr}(h_3P_0).
\end{aligned}
\]

\(P_2\) and \(P_3\) belong to the trial state; the true second-order projector also contains second-order orbitals. The theorem with \(n=1\) is what allows the trial energy to be read as the true one through \(\lambda^3\).

## Where the second-order orbitals went

The cancellation can be seen directly. Add \(\lambda^2\chi_i\), with \(\chi_i\) any functions in the empty space. The overlap gains \(\lambda^3(\Phi_1^\dagger\chi+\chi^\dagger\Phi_1)\), and the projector changes by

\[
\begin{aligned}
\Delta P_2&=\chi\Phi_0^\dagger+\Phi_0\chi^\dagger,\\
\Delta P_3&=\chi\Phi_1^\dagger+\Phi_1\chi^\dagger-\Phi_0(\Phi_1^\dagger\chi+\chi^\dagger\Phi_1)\Phi_0^\dagger .
\end{aligned}
\]

At order \(\lambda^2\) nothing changes, because \(\mathrm{Tr}(H_0\Delta P_2)=0\). At order \(\lambda^3\) the change is \(f\,\mathrm{Tr}(H_0\Delta P_3)+f\,\mathrm{Tr}(H_1\Delta P_2)\), or

\[
\Delta E_3=2f\,\mathrm{Re}\sum_i\langle\chi_i|(H_0-\varepsilon_i)\psi^1_i+H_1\psi^0_i\rangle=0
\]

by the Sternheimer equation. The second-order orbitals multiply the residual of the first-order equation.

If \(\psi^1\) is wrong, the residual survives. Replace \(\psi^1\) by \((1+\eta)\psi^1\). The terms \((H_0-\varepsilon_i)\psi^1_i\) and \(Kn_1\psi^0_i\) grow by \(1+\eta\), while \(h_1\psi^0_i\) does not, so the projected residual is \(-\eta Qh_1\psi^0_i\) and

\[
\Delta E_3=-2\eta f\,\mathrm{Re}\sum_i\langle\chi_i|h_1|\psi^0_i\rangle .
\]

## Two limiting cases

**One state without interaction.** With \(f=1\), \(G=0\) and \(h_2=h_3=0\),

\[
E_3=\langle\psi^1|h_1-E_1|\psi^1\rangle .
\]

A two-level matrix with diagonal \(0,\ D+\lambda d\) and off-diagonal element \(\lambda v\) shows the meaning. Here \(E_1=0\) and \(\psi^1\) has the amplitude \(-v/D\) on the upper level, so \(E_3=v^2d/D^2\). The eigenvalue equation \(E=-\lambda^2v^2/(D+\lambda d-E)\) confirms it: \(E=-\lambda^2v^2/D+\lambda^3v^2d/D^2+O(\lambda^4)\). The third-order energy records how the perturbation changes the gap across which the state is polarized. The result diverges as \(D\to0\), where assumption 2 fails.

**Inversion symmetry.** If inversion leaves the unperturbed system unchanged and reverses \(h_1\), it turns the problem at \(\lambda\) into that at \(-\lambda\). For a nondegenerate ground state and \(h_2=h_3=0\), \(E(\lambda)=E(-\lambda)\) and \(E_3=0\).

## A polar bond in a field

Two ions of charge \(1e\) and \(3e\) sit at 0.3 and 0.5 nm in a hard-walled box 0.8 nm long. Four electrons fill two orbitals, \(f=2\). In Gaussian units, with softening \(s=0.08\) nm and a column of cross-section \(A=\pi s^2=0.0201\) nm²,

\[
h_0=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}-\sum_a\frac{Z_ae^2}{\sqrt{(x-X_a)^2+s^2}},
\]

\[
G=\frac12\iint\frac{e^2\,n(x)n(x')}{\sqrt{(x-x')^2+s^2}}\,dx\,dx'-C\int n^{4/3}dx,
\]

where \(C=\tfrac34(3/\pi)^{1/3}e^2A^{-1/3}\) is the Dirac exchange constant for density spread evenly over the column. Differentiating \(-Cn^{4/3}\) three times gives \(\tfrac{8}{27}Cn^{-5/3}\), so the last part of \(E_3\) is \(\tfrac16\cdot\tfrac8{27}C\int n_0^{-5/3}n_1^3dx\). The factor \(n_0^{-5/3}\) is singular where the density vanishes; on the grid used, the density is positive at every point.

The perturbation is \(eF(x-X_c)\), with \(\lambda=F\) and \(X_c=0.45\) nm the centre of ionic charge, about which the ions have no dipole. The walls matter: in unbounded space a uniform field leaves no ground state.

Assumption 2 holds. The gap between filled and empty orbitals is 4.20 eV. Let the stiffness of a rotation \(X\) be its second-order energy divided by \(f\,\mathrm{Tr}(X^\dagger X)\). For real rotations the smallest stiffness is 8.47 eV; imaginary rotations produce no first-order density, so their smallest stiffness is the gap itself. These are rotations common to both spins, the only ones the model with \(f=2\) admits. If the two spins may rotate oppositely, with local spin-density exchange, the Hartree repulsion drops out and the smallest stiffness is only 0.44 eV: still positive, but close to a spin instability.

The first-order orbitals give, in eV/(V/nm)\(^k\),

\[
E_1=-0.05281,\qquad E_2=-3.196\times10^{-3},
\]

\[
E_3=(-9.2783+13.6385+0.2681)\times10^{-6}=4.6283\times10^{-6}.
\]

The three numbers are the \(\langle\psi^1|H_1|\psi^1\rangle\) part, the overlap part and the \(G'''\) part. Only the sum of the first two has a meaning of its own: moving the origin \(X_c\) adds a constant to \(H_1\), which changes the two parts by opposite amounts. Taylor coefficients of fully self-consistent energies in finite fields, which use no perturbation theory, give the same \(E_3\) to all the figures shown.

The dipole is \(p(F)=-dE/dF=p_0+\alpha F+\tfrac12\beta F^2\), so \(p_0=-E_1\), \(\alpha=-2E_2\) and \(\beta=-6E_3\):

- \(p_0=0.0528\,e\,\)nm, or 2.54 debye
- \(\alpha=6.39\times10^{-3}\,e\,\)nm²/V, or \(9.2\times10^{-3}\) nm³
- \(\beta=-2.78\times10^{-5}\,e\,\)nm³/V², or \(-1.2\times10^{-30}\) esu

The negative \(\beta\) means that a field along \(+x\), from the weaker ion to the stronger, lowers the polarizability. At 0.5 V/nm the change is \(\beta F/\alpha=-1.39\times10^{-5}/6.39\times10^{-3}\), or \(-0.2\) per cent.

## What the numbers say about the theorem

**Error orders.** The unperturbed orbitals miss the energy by \(3.273\times10^{-2}\) eV at 3.2 V/nm and by \(8.183\times10^{-3}\) eV at 1.6 V/nm, a factor of 4, as \(n=0\) requires. First-order orbitals give the factor of 16.

**Fourth order is not obtained.** The excess at 1.6 V/nm, divided by \(1.6^4=6.55\), is \(3.9\times10^{-7}\) eV/(V/nm)\(^4\). The true \(E_4\) can be estimated, apart from a small contribution of higher orders, from what the cubic series leaves at 0.5 V/nm: \(-5.59\times10^{-10}/0.0625\approx-9\times10^{-9}\) in the same unit. The trial state's own fourth-order coefficient is the sum of the two, about \(+3.8\times10^{-7}\), which has the wrong sign and is some forty times too large.

**Arbitrary second-order orbitals.** A deliberately large \(\chi\) changes the fitted \(E_3\) from 4.628 to \(4.630\times10^{-6}\), or 0.04 per cent. The derivation gives zero for the exact coefficient; the fitted one carries an error from the finite degree of the polynomial, and halving the range of fields in the fit reduces the change from \(2\times10^{-9}\) to about \(3\times10^{-11}\). With \(\psi^1\) made 5 per cent too large, the same \(\chi\) shifts \(E_3\) by \(-9.66\times10^{-5}\), some twenty times \(E_3\) itself, in agreement with the residual formula.

**Convergence of \(\psi^1\).** The functional \(J\) is stationary, so a 1 per cent error in the length of \(\psi^1\) changes \(E_2\) by a fraction \(-10^{-4}\). The formula for \(E_3\) is not stationary: 1 per cent changes it by \(-0.225\) per cent and 0.5 per cent by \(-0.104\) per cent, nearly in proportion. The coefficient is small here through a cancellation. Split \(E_3\) into a part \(q\) quadratic in \(\psi^1\) and a part \(t\) cubic in it. The relative error is then \(\eta(2q+3t)/E_3\) to leading order, and the two values imply \(q\approx3.2E_3\) and \(t\approx-2.2E_3\). Hence \(2q+3t\approx-0.2E_3\). An error of another shape need not cancel in this way.

## The bond beside a gate oxide

A field of 5 MV/cm (0.5 V/nm) is a rough working value for a gate oxide of SiO₂. The three energy terms are then

\[
-2.640\times10^{-2},\quad-7.99\times10^{-4},\quad5.79\times10^{-7}\ \text{eV},
\]

so the third is 0.07 per cent of the second in size. In a dielectric, however, the field at a bond differs from the average field. A Lorentz estimate with a rough permittivity of 20 multiplies it by \((20+2)/3=7.3\), to 37 MV/cm. The third term becomes \(2.28\times10^{-4}\) eV, or 0.5 per cent of the second, and in this box the cubic series still leaves only \(-2.1\times10^{-6}\) eV. The Lorentz factor assumes a cubic environment of point dipoles and serves here as a size estimate. In a film with a permittivity of 20, an average field of 5 MV/cm is already near breakdown, so these local-field values mark an extreme and not normal operation.

The bond length of 0.2 nm is close to that in HfO₂, but other features are not typical. The polarizability along the bond is about twice what a whole HfO₂ formula unit would need (roughly 0.004 nm³, from the Clausius–Mossotti relation \(\frac{3V}{4\pi}\frac{\epsilon-1}{\epsilon+2}\) with a volume \(V\) near 0.035 nm³ and an electronic permittivity \(\epsilon\) near 4). Real devices also break the assumption of fixed ions. In the model, stretching the bond changes the dipole by \(0.485e\) per unit length; with a rough spring constant of 500 eV/nm² the ions add \(0.485^2/500=4.7\times10^{-4}\,e\,\)nm²/V, or 7 per cent of \(\alpha\). (This is for a symmetric stretch between fixed walls, which affect the value: with each wall 0.3 nm further out it is \(0.43e\) and the share falls below 5 per cent.) In a high-k oxide the effective charges are several \(e\) and some lattice modes are soft. A rise of the permittivity from about 4 to about 20 means an ionic susceptibility some five times the electronic one, \((20-4)/(4-1)\). The values above therefore describe the electronic response alone. The theorem itself extends to moving ions, provided that ions and electrons together start from a stable minimum: the ionic coordinates join \(c\), and first-order displacements and orbitals then suffice for \(E_3\).

Thermal excitation and tunnelling are also left out. The gap is 122 times \(k_BT\) at 400 K. The exponent for tunnelling across the gap, with the free-electron mass and a triangular barrier, is 118 at 5 MV/cm and 16 at the local field. This is not an estimate of gate leakage, which starts from an electrode and meets a lower barrier. Correlation is absent; as a measure of sensitivity, 10 per cent stronger exchange raises \(E_3\) by 15 per cent. The walls matter more: moving each of them outward by 0.1 nm raises \(E_3\) to \(1.09\times10^{-5}\) eV/(V/nm)³, more than twice the value above, so its size belongs to the boxed model and not to the bond alone. The fourth-order coefficient is more sensitive still: the same change makes it some seventy times larger, about \(-6.2\times10^{-7}\) eV/(V/nm)\(^4\). The very small remainder of the cubic series at the local field is therefore also a property of this box; in the wider one it is \(-1.2\times10^{-4}\) eV, about a fifth of the third term. Neither coefficient has settled there: with the walls 0.3 nm out, \(E_3\) is \(2.0\times10^{-5}\) and \(E_4\) is \(-2.2\times10^{-6}\). The lower orders move as well, \(\alpha\) from 6.39 to \(8.0\times10^{-3}\,e\,\)nm²/V, \(p_0\) from 0.0528 to \(0.0480\,e\,\)nm and the gap from 4.20 to 3.73 eV. The agreement of \(E_3\) to many figures thus tests the theorem within the model; it does not give the accuracy for a real bond.

Symmetry decides whether \(E_3\) matters in a film. The usual monoclinic form of HfO₂ has an inversion centre, so the third-order energies of its bonds in a uniform field cancel over the unit cell. The first field dependence of its permittivity then comes from \(E_4\), for which the theorem asks for second-order orbitals. In a polar phase \(E_3\) is allowed, and first-order orbitals are enough, together with first-order displacements where the ions move. These statements concern the bulk cell expanded about zero field; interfaces and a built-in or bias field break the inversion symmetry of a real gate stack. In a periodic crystal, moreover, \(x\) is not an admissible perturbation: the field couples to a Berry-phase polarization, and the formula derived here for a finite system must be rewritten with the dependence of the orbitals on the wave vector. The full numerical output follows.

## Computed values

```
e^2 (Gaussian) = 1.439965 eV nm; hbar^2/2m = 0.0380998 eV nm^2
box 0.8 nm; softening 0.08 nm; column area 0.02011 nm^2
ion charges 1 and 3 e at 0.3 and 0.5 nm; 4 electrons; 63 grid points
E0 (no ion-ion energy) = -118.904202 eV
lowest three levels = [-16.0156  -5.8601  -1.6596] eV
orbital gap = 4.2006 eV; lowest stiffness = 8.4674 eV
relative error of first-order projector = 5.9e-07
E1: formula -0.05280836, finite field -0.05280836 eV/(V/nm)
E2: formula -3.19634352e-03, finite field -3.19634352e-03 eV/(V/nm)^2
E3: formula 4.628346e-06, finite field 4.628346e-06 eV/(V/nm)^3
E3 part <psi1|H1|psi1> = -9.278281e-06 eV/(V/nm)^3
E3 part with overlaps  = 1.363852e-05 eV/(V/nm)^3
E3 part with G'''      = 2.681072e-07 eV/(V/nm)^3
dipole = 0.052808 e nm = 2.5365 debye
polarizability = 6.392687e-03 e nm^2/V = 9.205243e-03 nm^3
hyperpolarizability = -2.77701e-05 e nm^3/V^2 = -1.1988e-30 esu
energy excess, psi0 only, at 3.2, 1.6 V/nm: 3.2731e-02, 8.1827e-03 eV
energy excess, with psi1, at 3.2, 1.6 V/nm: 4.1064e-05, 2.5683e-06 eV
observed error orders: 2.000 (psi0), 3.999 (with psi1)
E3 with arbitrary chi added = 4.630312e-06 eV/(V/nm)^3
psi1 5% too large: chi shifts E3 by -9.6645e-05, predicted -9.6647e-05 eV/(V/nm)^3
psi1 1% and 0.5% too large: E2 error -1.00e-04, -2.50e-05 (relative)
psi1 1% and 0.5% too large: E3 error -2.251e-03, -1.040e-03 (relative)
with h2, h3: E3 formula -2.720509e-05, finite -2.720509e-05 eV/(V/nm)^3
complex matrix: E3 formula 0.02360877, eigenvalue 0.02360877 (no unit)
symmetric bond: E3 = 8.2e-19 eV/(V/nm)^3
gate field = 0.5000 V/nm = 5.00 MV/cm
  terms 1,2,3: -2.640418e-02, -7.990859e-04, 5.785432e-07 eV
  true shift -2.72026871e-02 eV; left after order 2: 5.780e-07, after order 3: -5.588e-10 eV
  tunnelling exponent across orbital gap = 117.6
local field = 3.6667 V/nm = 36.67 MV/cm
  terms 1,2,3: -1.936306e-01, -4.297306e-02, 2.281603e-04 eV
  true shift -2.36377695e-01 eV; left after order 2: 2.260e-04, after order 3: -2.145e-06 eV
  tunnelling exponent across orbital gap = 16.0
rough total permittivity used for local field = 20
dipole change per bond stretch = 0.4847 e; spring 500 eV/nm^2 (rough)
ionic/electronic polarizability = 0.074
bond stretch at gate field = 4.85e-04 nm
gap / kT at 400 K = 121.9
E3 on 95 points = 4.628320e-06 eV/(V/nm)^3
E3 change for 10% stronger exchange = 15.00 %
```
